# Spread of island radii at first second-layer nucleation: verification in Python

```python
"""
Second-layer nucleation on an island with a strong step-edge barrier.

Result under test: if the probability that no nucleus has formed on top of an
island of radius R is S(R) = exp[-(R/Rc)^7], the mean radius at first
nucleation is Gamma(8/7) Rc = 0.935 Rc and the standard deviation is about
17 percent of that mean. The law follows for irreversible pair nucleation with
    Rc^7 = 7 kappa Omega^2 / (pi^3 Phi N).
Symbols: kappa edge exit velocity, Omega area per site, Phi flux in layers/s,
N island density, D diffusion coefficient, Lambda arrival rate on the island,
tau mean residence time of one atom on the island.
Lengths are in nm, times in s, energies in eV.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, solve_ivp
from scipy.sparse.linalg import splu
from scipy.special import gamma

# ---------- moments of the survival law ----------
mean_ratio = gamma(8 / 7)
sd_ratio = np.sqrt(gamma(9 / 7) - gamma(8 / 7) ** 2)
rel_sd = sd_ratio / mean_ratio
median_ratio = np.log(2) ** (1 / 7)


def density(x):
    """Probability density of x = R/Rc, minus the derivative of S."""
    return 7 * x**6 * np.exp(-x**7)


q_mean = quad(lambda x: x * density(x), 0, 3, epsabs=1e-12)[0]
q_var = quad(lambda x: (x - q_mean) ** 2 * density(x), 0, 3, epsabs=1e-12)[0]
q_half = quad(density, 0, median_ratio, epsabs=1e-12)[0]
assert abs(q_mean - mean_ratio) < 1e-8
assert abs(np.sqrt(q_var) - sd_ratio) < 1e-8
assert abs(q_half - 0.5) < 1e-8
assert abs(q_mean - 0.935) < 0.001
assert abs(np.sqrt(q_var) / q_mean - 0.17) < 0.005


# ---------- residence time on a disk, finite volumes ----------
def residence_numeric(radius, diff, kap, cells=500):
    h = radius / cells
    faces = h * np.arange(cells + 1)
    area = np.pi * (faces[1:] ** 2 - faces[:-1] ** 2)
    link = 2 * np.pi * faces[1:-1] * diff / h
    matrix = np.zeros((cells, cells))
    k = np.arange(cells - 1)
    matrix[k, k] += link
    matrix[k + 1, k + 1] += link
    matrix[k, k + 1] -= link
    matrix[k + 1, k] -= link
    matrix[-1, -1] += 2 * np.pi * radius / (1 / kap + h / (2 * diff))
    exit_time = np.linalg.solve(matrix, area)
    return exit_time @ area / area.sum()


def residence_formula(radius, diff, kap):
    return radius**2 / (8 * diff) + radius / (2 * kap)


tau_num = residence_numeric(2.0, 1.0, 0.7)
tau_for = residence_formula(2.0, 1.0, 0.7)
assert abs(tau_num / tau_for - 1) < 1e-4


# ---------- nucleation rate on a hexagonal lattice island ----------
class LatticeIsland:
    """Hexagon of sites; hop rate 1 per direction; neighbours make a nucleus."""

    def __init__(self, m, exit_hop):
        sites = np.array([(q, r) for q in range(-m, m + 1)
                          for r in range(-m, m + 1) if abs(q + r) <= m])
        d = sites[:, None, :] - sites[None, :, :]
        dist = np.maximum(np.abs(d).max(axis=2), np.abs(d.sum(axis=2)))
        adjacent = (dist == 1).astype(float)
        degree = adjacent.sum(axis=1)
        self.size = len(sites)
        self.leave = exit_hop * (6 - degree)
        self.gen = adjacent - np.diag(degree + self.leave)
        self.first, self.second = np.nonzero(dist > 1)
        keep = self.first * self.size + self.second
        g, one = sparse.csr_matrix(self.gen), sparse.identity(self.size)
        both = (sparse.kron(g, one) + sparse.kron(one, g)).tocsr()
        self.pair_lu = splu((-both[keep][:, keep]).tocsc())

    def residence(self):
        return np.linalg.solve(-self.gen, np.ones(self.size)).mean()

    def meeting_time(self):
        """Mean over all starting pairs; pairs already met count as zero."""
        return self.pair_lu.solve(np.ones(len(self.first))).sum() / self.size**2

    def nucleation_rate(self, arrival):
        """Inverse mean time to the first nucleus, from an empty island."""
        n, p = self.size, len(self.first)
        row = np.arange(p)
        back = np.zeros((p, n))
        back[row, self.second] += self.leave[self.first]
        back[row, self.first] += self.leave[self.second]
        z_one = self.pair_lu.solve(np.ones(p))
        z_back = self.pair_lu.solve(back)
        pick = np.zeros((n, p))
        pick[self.first, row] = 1.0
        system = np.zeros((n + 1, n + 1))
        system[0, 0] = arrival
        system[0, 1:] = -arrival / n
        system[1:, 0] = -self.leave
        system[1:, 1:] = (-self.gen + arrival * np.eye(n)
                          - arrival / n * pick @ z_back)
        rhs = np.ones(n + 1)
        rhs[1:] += arrival / n * pick @ z_one
        return 1 / np.linalg.solve(system, rhs)[0]


def rate_ratio(island, occupation=1e-3):
    """Lattice nucleation rate divided by Lambda^2 tau."""
    tau = island.residence()
    arrival = occupation / tau
    return island.nucleation_rate(arrival) / (arrival**2 * tau)


strong = LatticeIsland(4, 1e-5)
weak = LatticeIsland(4, 1.0)
closed = LatticeIsland(4, 0.0)
ratio_strong, ratio_weak = rate_ratio(strong), rate_ratio(weak)
assert abs(strong.residence() * strong.leave.sum() / strong.size - 1) < 0.01
assert abs(ratio_strong - 1) < 0.01      # 2 Lambda tau = 0.002 is expected
assert ratio_weak < 0.8                  # without a barrier the rate law fails


def meeting_estimate(radius, diff, spacing):
    """Rough time for two atoms on a disk to meet."""
    return radius**2 * np.log(radius / spacing) / (4 * diff)


r_equal = np.sqrt(closed.size * np.sqrt(3) / 2 / np.pi)   # in lattice spacings
meet_check = closed.meeting_time() / meeting_estimate(r_equal, 1.5, 1.0)
assert 0.4 < meet_check < 2.5            # only an order of magnitude is claimed

# ---------- worked example: Ag on Ag(111), rough typical values ----------
temperature = 130.0
flux = 0.01
spacing = 0.289
capture_radius = 10.0
seed_radius = 1.5
prefactor = 1e13
e_diff, e_extra, e_bond = 0.10, 0.13, 0.20
kT = constants.k * temperature / constants.e
omega_site = np.sqrt(3) / 2 * spacing**2
density_isl = 1 / (np.pi * capture_radius**2)
hop_total = prefactor * np.exp(-e_diff / kT)
descent = prefactor * np.exp(-(e_diff + e_extra) / kT)
diff = hop_total * spacing**2 / 4
kappa = omega_site * descent / spacing


def critical_radius(kap):
    return (7 * kap * omega_site**2 / (np.pi**3 * flux * density_isl)) ** (1 / 7)


def growing_island(kap):
    """Mean and standard deviation of R from the occupation equations alone."""
    scale = critical_radius(kap)         # sets only the integration range

    def slope(radius, y):
        empty, single = y[0], y[1]
        dt_dr = 2 * np.pi * density_isl * radius / flux
        arrive = np.pi * radius**2 * flux / omega_site
        escape = 2 * kap / radius
        alive = empty + single
        return [dt_dr * (escape * single - arrive * empty),
                dt_dr * (arrive * empty - (escape + arrive) * single),
                alive, 2 * radius * alive]

    start = 1e-3 * scale
    sol = solve_ivp(slope, (start, 1.9 * scale), [1.0, 0.0, start, start**2],
                    method="Radau", rtol=1e-8, atol=1e-11)
    assert sol.success
    mean, square = sol.y[2, -1], sol.y[3, -1]
    return mean, np.sqrt(square - mean**2)


rc = critical_radius(kappa)
mean_r, sd_r = mean_ratio * rc, sd_ratio * rc
full_mean, full_sd = growing_island(kappa)
shift = full_mean / mean_r - 1
fast_mean, fast_sd = growing_island(100 * kappa)
fast_shift = fast_mean / (mean_ratio * critical_radius(100 * kappa)) - 1
assert abs(shift) < 0.02
assert abs(fast_shift) < 0.2 * abs(shift)      # vanishes with Lambda tau
assert abs(fast_sd / fast_mean - rel_sd) < 0.001

# ---------- size of the neglected effects, at R = Rc ----------
arrival = np.pi * rc**2 * flux / omega_site
tau = rc / (2 * kappa)
inner_part = rc**2 / (8 * diff) / tau
t_meet = meeting_estimate(rc, diff, spacing)
miss = 2 * t_meet / tau
break_rate = prefactor * np.exp(-(e_diff + e_bond) / kT)
pair_loss = break_rate * miss / arrival
survive_touch = np.exp(-(capture_radius / rc) ** 7)
seed_hazard = (seed_radius / rc) ** 7
barrier_factor = np.exp(0.02 / (7 * kT))


def terrace_adatoms(r, island_r):
    """Steady adatom density between an absorbing island and the cell edge."""
    return flux / omega_site / (2 * diff) * (
        capture_radius**2 * np.log(r / island_r) - (r**2 - island_r**2) / 2)


# the density must obey D (1/r) d/dr (r dn/dr) = -flux per area
r_t, h_t = 7.0, 0.01
n_m, n_0, n_p = (terrace_adatoms(r_t + s * h_t, 4.0) for s in (-1, 0, 1))
laplace = (n_p - 2 * n_0 + n_m) / h_t**2 + (n_p - n_m) / (2 * h_t * r_t)
assert abs(-diff * laplace * omega_site / flux - 1) < 1e-4


def new_islands_per_radius(island_r, capture_number=3.0):
    pairs = quad(lambda r: 2 * np.pi * r * capture_number * diff
                 * terrace_adatoms(r, island_r) ** 2,
                 island_r, capture_radius, epsabs=0)[0]
    return pairs * 2 * np.pi * density_isl * island_r / flux


new_islands = quad(new_islands_per_radius, seed_radius, rc, epsabs=0)[0]

# capture areas with 30 percent relative spread (gamma law of mean 1)
area_spread = 0.30
shape = 1 / area_spread**2


def area_moment(power):
    return gamma(shape + power) / gamma(shape) / shape**power


mix_mean = mean_ratio * area_moment(1 / 7)
mix_square = gamma(9 / 7) * area_moment(2 / 7)
mix_rel = np.sqrt(mix_square / mix_mean**2 - 1)
rng = np.random.default_rng(7)
areas = rng.gamma(shape, 1 / shape, 400000)
radii = (areas * rng.exponential(size=areas.size)) ** (1 / 7)
assert abs(radii.std() / radii.mean() - mix_rel) < 0.002

# the regime assumed by the law must hold for the example
assert max(inner_part, miss, arrival * tau, pair_loss, seed_hazard) < 0.05
assert survive_touch < 1e-6 and new_islands < 0.1

# ---------- output ----------
print(f"Mean radius / Rc, Gamma(8/7): {mean_ratio:.5f}")
print(f"Mean radius / Rc, quadrature: {q_mean:.5f}")
print(f"Gamma(9/7): {gamma(9 / 7):.5f}")
print(f"Standard deviation / Rc: {sd_ratio:.5f}")
print(f"Standard deviation / mean: {100 * rel_sd:.2f} %")
print(f"Median radius / Rc: {median_ratio:.4f}")
print(f"Residence time test, numeric: {tau_num:.5f} (model units)")
print(f"Residence time test, formula: {tau_for:.5f} (model units)")
print(f"Lattice test island: {strong.size} sites")
print(f"Lattice rate/(Lambda^2 tau), strong barrier: {ratio_strong:.4f}")
print(f"Lattice rate/(Lambda^2 tau), no barrier: {ratio_weak:.3f}")
print(f"Meeting time, lattice/estimate: {meet_check:.2f}")
print("Example: Ag on Ag(111), rough parameters")
print(f"Temperature: {temperature:.0f} K")
print(f"kT: {1000 * kT:.3f} meV")
print(f"Flux: {flux:.3f} layers/s")
print(f"Site spacing: {spacing:.3f} nm")
print(f"Area per site: {omega_site:.5f} nm^2")
print(f"Diffusion barrier: {e_diff:.2f} eV")
print(f"Extra edge barrier: {e_extra:.2f} eV")
print(f"Pair binding energy: {e_bond:.2f} eV")
print(f"Rate prefactor: {prefactor:.1e} 1/s")
print(f"Capture radius: {capture_radius:.1f} nm")
print(f"Seed radius: {seed_radius:.1f} nm")
print(f"Island density: {density_isl:.3e} 1/nm^2")
print(f"Descent rate of an edge atom: {descent:.3e} 1/s")
print(f"Diffusion coefficient: {diff:.3e} nm^2/s")
print(f"Edge exit velocity kappa: {kappa:.3e} nm/s")
print(f"Barrier length D/kappa: {diff / kappa:.3e} nm")
print(f"Rc: {rc:.3f} nm")
print(f"Mean radius at first nucleation: {mean_r:.3f} nm")
print(f"Standard deviation: {sd_r:.3f} nm")
print(f"Coverage at mean radius: {(mean_r / capture_radius) ** 2:.3f} layers")
print(f"Time to mean radius from R=0: "
      f"{(mean_r / capture_radius) ** 2 / flux:.1f} s")
print(f"Arrival rate at Rc: {arrival:.2f} 1/s")
print(f"Residence time at Rc: {1000 * tau:.3f} ms")
print(f"Lambda tau at Rc: {arrival * tau:.4f}")
print(f"Occupation equations, mean radius: {full_mean:.3f} nm")
print(f"Occupation equations, sd/mean: {100 * full_sd / full_mean:.2f} %")
print(f"Shift of mean from Lambda tau: {100 * shift:.3f} %")
print(f"Same shift, kappa 100 times larger: {100 * fast_shift:.4f} %")
print(f"Diffusion part of residence time: {100 * inner_part:.4f} %")
print(f"Meeting time at Rc, rough: {1e6 * t_meet:.2f} microseconds")
print(f"Chance that a pair fails to meet: {100 * miss:.2f} %")
print(f"Pair break-up rate, rough: {break_rate:.1f} 1/s")
print(f"Pairs lost before third atom, upper estimate: {100 * pair_loss:.2f} %")
print(f"Hazard missed below seed radius: {seed_hazard:.1e}")
print(f"New islands per cell up to Rc: {new_islands:.4f}")
print(f"Survival to R = capture radius: {survive_touch:.1e}")
print(f"Assumed capture area spread: {100 * area_spread:.0f} %")
print(f"sd/mean with that spread: {100 * mix_rel:.2f} %")
print(f"Rc factor for +0.02 eV edge barrier: {1 / barrier_factor:.3f}")
print(f"Rc factor for -0.02 eV edge barrier: {barrier_factor:.3f}")
print("OK")
```

Running it gives:

```
Mean radius / Rc, Gamma(8/7): 0.93544
Mean radius / Rc, quadrature: 0.93544
Gamma(9/7): 0.89975
Standard deviation / Rc: 0.15717
Standard deviation / mean: 16.80 %
Median radius / Rc: 0.9490
Residence time test, numeric: 1.92857 (model units)
Residence time test, formula: 1.92857 (model units)
Lattice test island: 61 sites
Lattice rate/(Lambda^2 tau), strong barrier: 0.9979
Lattice rate/(Lambda^2 tau), no barrier: 0.312
Meeting time, lattice/estimate: 1.12
Example: Ag on Ag(111), rough parameters
Temperature: 130 K
kT: 11.203 meV
Flux: 0.010 layers/s
Site spacing: 0.289 nm
Area per site: 0.07233 nm^2
Diffusion barrier: 0.10 eV
Extra edge barrier: 0.13 eV
Pair binding energy: 0.20 eV
Rate prefactor: 1.0e+13 1/s
Capture radius: 10.0 nm
Seed radius: 1.5 nm
Island density: 3.183e-03 1/nm^2
Descent rate of an edge atom: 1.212e+04 1/s
Diffusion coefficient: 2.773e+07 nm^2/s
Edge exit velocity kappa: 3.033e+03 nm/s
Barrier length D/kappa: 9.143e+03 nm
Rc: 5.268 nm
Mean radius at first nucleation: 4.928 nm
Standard deviation: 0.828 nm
Coverage at mean radius: 0.243 layers
Time to mean radius from R=0: 24.3 s
Arrival rate at Rc: 12.05 1/s
Residence time at Rc: 0.868 ms
Lambda tau at Rc: 0.0105
Occupation equations, mean radius: 4.937 nm
Occupation equations, sd/mean: 16.88 %
Shift of mean from Lambda tau: 0.199 %
Same shift, kappa 100 times larger: 0.0143 %
Diffusion part of residence time: 0.0144 %
Meeting time at Rc, rough: 0.73 microseconds
Chance that a pair fails to meet: 0.17 %
Pair break-up rate, rough: 23.4 1/s
Pairs lost before third atom, upper estimate: 0.33 %
Hazard missed below seed radius: 1.5e-04
New islands per cell up to Rc: 0.0118
Survival to R = capture radius: 2.6e-39
Assumed capture area spread: 30 %
sd/mean with that spread: 17.37 %
Rc factor for +0.02 eV edge barrier: 0.775
Rc factor for -0.02 eV edge barrier: 1.291
OK
```
